\section*{Reading etch rates from a dislocation pit in germanium}

\subsection*{Data and task}

Five pieces of one germanium layer are immersed in an iodine-based etchant, each for a different time $t$. On each piece a threading dislocation leaves a conical pit, and a masked strip preserves the original surface as a reference level. We read three lengths per piece: the diameter $w$ of the pit's mouth, the depth $d$ of its apex below the surrounding etched surface, and the height $h$ of the step from the masked strip down to the flat etched surface. The readings are made for this exercise and rounded as data are. The rates inferred from them therefore belong to the model of this page and are not measured properties of germanium in any etchant.

\begin{center}
\begin{tabular}{rrrr}
\hline
$t$ (s) & $w$ (nm) & $d$ (nm) & $h$ (nm) \\
\hline
40 & 200 & 81 & 260 \\
80 & 430 & 196 & 570 \\
120 & 680 & 298 & 920 \\
160 & 940 & 404 & 1230 \\
200 & 1170 & 519 & 1570 \\
\hline
\end{tabular}
\end{center}

Each length has an independent Gaussian error, rounding included, with standard deviation $\sigma_w = 10$~nm, $\sigma_d = 4$~nm or $\sigma_h = 10$~nm. Two further, independent errors come from calibration. The lateral scale multiplies every $w$ by one common factor, with relative standard deviation $\eta_x = 1.0\,\%$. The vertical scale multiplies every $d$ and $h$ by another, with $\eta_z = 2.0\,\%$. We take the times as free of error, and every $\pm$ below denotes one standard deviation.

The task is to find the surface etch rate $v_s$, the etch rate $v_d$ along the dislocation and the half-angle $\theta$ of the cone from $w$ and $d$, with their uncertainties. We also determine the delay before etching starts, and use the steps $h$ to test whether the etch is isotropic.

\subsection*{The model}

Let $z$ be the depth below the original surface and $\rho$ the distance from the dislocation. The half-angle $\theta$ lies between the axis of the cone and its wall. The model rests on four premises.
\begin{enumerate}
\item The surface is initially flat. The dislocation is a straight line of zero width along the $z$ axis, normal to that surface. The pit meets no other pit, no mask edge and no lower boundary of the layer.
\item Away from the line, the surface recedes along its normal at a constant speed $v_s$, independent of orientation and curvature. The supply of etchant limits the rate nowhere.
\item Along the line, the etch front advances at a constant speed $v_d > v_s$.
\item Etching begins a time $t_0$ after immersion, so the effective etch time is $\tau = t - t_0$. All five pieces share the same $v_s$, $v_d$ and $t_0$.
\end{enumerate}

By Huygens' principle, a point of the solid is removed at the earliest time at which a path from the original surface can reach it, the path being travelled at $v_d$ along the line and at $v_s$ elsewhere. Among paths that avoid the line, the fastest to the point $(\rho, z)$ runs straight down and takes the time $z/v_s$. Among paths that leave the line at depth $\zeta \ge 0$, the fastest follows the line from the surface and then runs straight to the point. It takes
\begin{equation}
T(\zeta) = \frac{\zeta}{v_d} + \frac{\sqrt{\rho^2 + (z-\zeta)^2}}{v_s}.
\label{eq:time}
\end{equation}
For $\rho > 0$ the second derivative of $T$ is positive, so a stationary point is the minimum. Setting $\mathrm{d}T/\mathrm{d}\zeta = 0$ gives
\begin{equation}
\frac{z-\zeta}{\sqrt{\rho^2 + (z-\zeta)^2}} = \frac{v_s}{v_d} \equiv k .
\end{equation}
Define an acute angle $\theta$ by $\sin\theta = k$. The best point of departure is then $\zeta_* = z - \rho\tan\theta$, and substitution in \eqref{eq:time} yields
\begin{equation}
T(\zeta_*) = \frac{z\sin\theta + \rho\cos\theta}{v_s}.
\end{equation}
Where $\zeta_*$ would be negative, the best allowed choice is $\zeta = 0$, which is slower than the path straight down. Such points are removed by the flat front.

The etched surface thus consists of the plane $z = v_s\tau$ and the surface $T(\zeta_*) = \tau$, whichever lies deeper. With $v_s = v_d\sin\theta$ the latter reads
\begin{equation}
\rho = (v_d\tau - z)\tan\theta, \qquad \theta = \arcsin\frac{v_s}{v_d}.
\label{eq:cone}
\end{equation}
This is a cone with its apex at $z = v_d\tau$, and $\theta$ is its half-angle. The plane cuts it at the rim of the pit. Since $\tan\theta = v_s/\sqrt{v_d^2 - v_s^2}$, the depth, the mouth radius $r = w/2 = d\tan\theta$ and the step are
\begin{equation}
d = (v_d - v_s)\,\tau, \qquad
r = v_s\tau\sqrt{\frac{v_d - v_s}{v_d + v_s}}, \qquad
h = v_s\tau .
\label{eq:forward}
\end{equation}
At the rim $\zeta_* = v_s\tau/(1+k)$ is positive, and $\zeta_*$ increases from there towards the apex. The whole wall therefore satisfies $\zeta_* \ge 0$ and is straight from apex to rim. The pit keeps its shape as it grows, and its radius stays below $v_s\tau$, approaching that value as $v_d/v_s \to \infty$.

\subsection*{Inverting the model}

By \eqref{eq:forward} the three lengths are linear in $t$. We call their slopes $a$, $b$ and $u$:
\begin{equation}
r = a\,(t - t_0), \qquad d = b\,(t - t_0), \qquad h = u\,(t - t_0).
\end{equation}
With the abbreviation $c = \sqrt{a^2 + b^2}$, the geometry of the cone gives $\tan\theta = a/b$ and $k = a/c$. The relations $v_d - v_s = b$ and $v_s = k v_d$ then give $v_d = bc/(c-a)$. Using $b^2 = (c-a)(c+a)$, we obtain
\begin{equation}
v_s = \frac{a\,(c+a)}{b}, \qquad
v_d = \frac{c\,(c+a)}{b}, \qquad
\theta = \arctan\frac{a}{b}.
\label{eq:inverse}
\end{equation}
Every pair of positive slopes $a$, $b$ corresponds to one pair of rates with $v_d > v_s > 0$. Within the model, the growth of the pit thus fixes both rates without reference to the original surface.

\subsection*{Fitting the slopes}

We fit a separate least-squares line to each of $y = r$, $d$ and $h$, with $\sigma_r = \sigma_w/2$. Let bars denote means over the $N = 5$ pieces, and let $S = \sum_i (t_i - \bar t\,)^2$. The slope $m$ is a linear combination of independent readings, so its variance is the sum of their variances times the squared coefficients:
\begin{equation}
m = \frac{1}{S}\sum_i (t_i - \bar t\,)\,y_i, \qquad
\sigma_m = \frac{\sigma_y}{\sqrt{S}}.
\end{equation}
Here $\bar t = 120$~s and $\sqrt{S} = 126.5$~s. Because $\sum_i (t_i - \bar t\,) = 0$, a constant offset in the readings leaves $m$ unchanged, and $m$ is uncorrelated with $\bar y$. In the absence of such an offset each line crosses zero at the delay. To first order in the errors,
\begin{equation}
t_0 = \bar t - \frac{\bar y}{m}, \qquad
\sigma_{t_0} = \frac{\sigma_y}{m}\sqrt{\frac{1}{N} + \frac{(\bar t - t_0)^2}{S}} .
\end{equation}
A scale factor cancels in $\bar y/m$, so calibration does not affect $t_0$. The table lists the fits, with the errors from scatter alone and with $\chi^2$, the sum of the squared residuals divided by $\sigma_y^2$.

\begin{center}
\begin{tabular}{lccc}
\hline
Length & Slope (nm/s) & $t_0$ (s) & $\chi^2$ \\
\hline
$r$ & $a = 3.06 \pm 0.04$ & $8.3 \pm 1.6$ & 2.7 \\
$d$ & $b = 2.71 \pm 0.03$ & $9.4 \pm 1.4$ & 3.2 \\
$h$ & $u = 8.20 \pm 0.08$ & $9.0 \pm 1.2$ & 3.6 \\
\hline
\end{tabular}
\end{center}

Each fit has three degrees of freedom, for which $\chi^2$ has mean 3 and standard deviation $\sqrt{6}$. All three values lie within one standard deviation of that mean, so the data are consistent with constant rates. The three delays, averaged with weights $1/\sigma_{t_0}^2$, give $t_0 = 9.0 \pm 0.8$~s, and each differs from this average by less than its own error.

Inserting $a$ and $b$ in \eqref{eq:inverse} gives $k = 0.749$, $v_s = 8.08$~nm/s and $v_d = 10.79$~nm/s. The mouth radius grows at 0.38 times the surface rate. On the piece etched longest the apex lies 2.1~$\mu$m below the original surface, and premise 1 requires the layer to be thicker than this.

\subsection*{How the errors carry through}

We propagate small errors to first order and write $\delta\ln a = \delta a/a$ for a relative change. Differentiating $c^2 = a^2 + b^2$ and using $a/c = k$ gives
\begin{equation}
\delta\ln c = k^2\,\delta\ln a + (1-k^2)\,\delta\ln b .
\end{equation}
The sum $c + a$ changes by $c\,\delta\ln c + a\,\delta\ln a$. Dividing by $c + a = c\,(1+k)$, we find
\begin{equation}
\delta\ln(c+a) = k\,\delta\ln a + (1-k)\,\delta\ln b .
\end{equation}
Taking logarithms of the two rates in \eqref{eq:inverse} and differentiating the arctangent now gives, with $\theta$ in radians,
\begin{equation}
\begin{aligned}
\delta\ln v_s &= (1+k)\,\delta\ln a - k\,\delta\ln b, \\
\delta\ln v_d &= (k+k^2)\,\delta\ln a + (1-k-k^2)\,\delta\ln b, \\
\delta\theta &= k\sqrt{1-k^2}\,\bigl(\delta\ln a - \delta\ln b\bigr).
\end{aligned}
\label{eq:sens}
\end{equation}
For each rate the two coefficients add up to 1. A common stretch of both axes therefore stretches both rates by the same factor and leaves the angle unchanged.

An overestimate of $b$ lowers the inferred $v_s$ at any cone angle. Its effect on $v_d$ changes sign at $k = (\sqrt{5}-1)/2$, that is at $\theta = 38.2^\circ$. Our cone is wider than this, so an overestimate of $b$ lowers $v_d$ as well. The coefficients of $\delta\ln a$ and $\delta\ln b$ are $1.75$ and $-0.75$ for $v_s$, and $1.31$ and $-0.31$ for $v_d$.

Scatter and calibration are independent, so the relative variances of the slopes are
\begin{equation}
\epsilon_a^2 = \left(\frac{\sigma_a}{a}\right)^2 + \eta_x^2, \qquad
\epsilon_b^2 = \left(\frac{\sigma_b}{b}\right)^2 + \eta_z^2 ,
\end{equation}
which gives $\epsilon_a = 1.63\,\%$ and $\epsilon_b = 2.32\,\%$. The slopes $a$ and $b$ share no source of error. Their contributions to \eqref{eq:sens} therefore add in quadrature:
\begin{equation}
\begin{aligned}
(\sigma_{v_s}/v_s)^2 &= (1+k)^2\epsilon_a^2 + k^2\epsilon_b^2, \\
(\sigma_{v_d}/v_d)^2 &= (k+k^2)^2\epsilon_a^2 + (1-k-k^2)^2\epsilon_b^2, \\
\sigma_\theta^2 &= k^2(1-k^2)\,(\epsilon_a^2 + \epsilon_b^2).
\end{aligned}
\end{equation}
The next table separates the four sources.

\begin{center}
\begin{tabular}{lccc}
\hline
Source & $v_s$ (\%) & $v_d$ (\%) & $\theta$ (degrees) \\
\hline
Scatter of $w$ & 2.26 & 1.69 & 0.37 \\
Lateral scale & 1.75 & 1.31 & 0.28 \\
Scatter of $d$ & 0.87 & 0.36 & 0.33 \\
Vertical scale & 1.50 & 0.62 & 0.57 \\
\hline
Quadrature sum & 3.34 & 2.26 & 0.81 \\
\hline
\end{tabular}
\end{center}

The solution of the inverse problem is
\begin{equation}
\begin{aligned}
v_s &= (8.08 \pm 0.27)\ \mathrm{nm/s}, \\
v_d &= (10.79 \pm 0.24)\ \mathrm{nm/s}, \\
\theta &= (48.5 \pm 0.8)^\circ .
\end{aligned}
\end{equation}
As a check on the linearisation, raising $a$ by the fraction $\epsilon_a$ increases $v_s$ by 0.233~nm/s according to \eqref{eq:inverse} and by 0.231~nm/s according to \eqref{eq:sens}.

The scatter of the widths is the largest contribution for both rates, while the vertical scale is the largest for the angle. Repeating the whole series $n$ times with the same calibration divides the two scatter rows by $\sqrt{n}$ and leaves the scale rows as they are. The relative error of $v_s$ then tends to $2.3\,\%$ for large $n$.

Both rates come from the same two slopes, so their errors are correlated. Multiplying the first two lines of \eqref{eq:sens} and averaging gives the correlation coefficient
\begin{equation}
C = \frac{(1+k)(k+k^2)\,\epsilon_a^2 - k\,(1-k-k^2)\,\epsilon_b^2}{(\sigma_{v_s}/v_s)\,(\sigma_{v_d}/v_d)} = 0.975 .
\end{equation}
The difference $v_d - v_s$ has the variance $\sigma_{v_s}^2 + \sigma_{v_d}^2 - 2C\sigma_{v_s}\sigma_{v_d}$, and hence a standard deviation of 0.063~nm/s. This equals $b\,\epsilon_b$, as $v_d - v_s = b$ requires. Dropping the correlation would give 0.36~nm/s, too large by a factor of 5.8, so any further calculation with the two rates needs $C$ as well.

\subsection*{Testing isotropy with the step}

Since \eqref{eq:inverse} has a solution for any positive $a$ and $b$, these two slopes cannot test whether the wall and the flat surface recede at the same speed. The step supplies the missing information. Suppose that the pit is still a circular cone growing at constant rates, but let the two speeds differ, and read $k$ as the measured $\sin\theta = a/c$. The flat surface descends at $u$ and the apex at $u + b$. The wall is translated along the axis with the apex, so its normal speed is $(u+b)\sin\theta$. The ratio of the wall speed to the speed of the flat surface is
\begin{equation}
\kappa = k\left(1 + \frac{b}{u}\right).
\end{equation}
Premise 2 demands $\kappa = 1$, which is equivalent to $u$ being equal to the $v_s$ of \eqref{eq:inverse}. With $q = b/(u+b)$, a small change in the slopes produces
\begin{equation}
\delta\ln\kappa = (1-k^2)(\delta\ln a - \delta\ln b) + q\,(\delta\ln b - \delta\ln u).
\end{equation}
The vertical scale changes $b$ and $u$ by the same factor, so it cancels in the second term and survives in the first. Collecting the five independent errors gives
\begin{equation}
\begin{aligned}
\left(\frac{\sigma_\kappa}{\kappa}\right)^2
= {} & (1-k^2)^2\left[\left(\frac{\sigma_a}{a}\right)^2 + \eta_x^2 + \eta_z^2\right] \\
& + (1-k^2-q)^2\left(\frac{\sigma_b}{b}\right)^2 + q^2\left(\frac{\sigma_u}{u}\right)^2 .
\end{aligned}
\end{equation}
The data yield $\kappa = 0.996 \pm 0.012$, which differs from 1 by less than one standard deviation. For the orientations that the readings probe, those of the flat surface and of the pit wall, the data are consistent with a single etch rate $v_s$.